# Why p–d Mixing Can Make the Valence Spin-Orbit Splitting Negative

Suppose the top of the valence band in a zinc-blende crystal is treated as a pure anion p shell. Spin-orbit coupling then splits its six states into a quartet above a doublet, as in a free p shell. Changing the anion alters the size of the splitting but never its order. This picture has no room for CuCl, where the doublet lies above the quartet, or for a negative spin-orbit parameter in ZnO. Diluting the p shell with orbitals that carry no spin-orbit coupling does not help: the splitting shrinks towards zero without crossing it.

What is missing is the cation d shell. Its t2 orbitals mix with the anion p orbitals, and their orbital moment, seen within the t2 set, has the opposite sign. A solvable model shows where this sign comes from and how much d character is needed for it to win.

## The sign convention and the model

At the zone centre $\Gamma$, the sixfold valence top splits into a quartet $\Gamma_8$ and a doublet $\Gamma_7$. Define

$$\Delta=E(\Gamma_8)-E(\Gamma_7).$$

The ordinary order has $\Delta>0$. The model contains three p orbitals on the anion and five d orbitals on the cation, all taken as orthogonal. Spin-orbit coupling acts within each atom as $\zeta\,\mathbf L\cdot\mathbf S$, with $\hbar=1$ and positive constants $\zeta_p$ and $\zeta_d$. Two-centre spin-orbit terms and cation p orbitals are left out.

## The orbital moment of the t2 orbitals

Take $L_z=-i(x\partial_y-y\partial_x)$. On the p functions it gives

$$L_zx=iy,\qquad L_zy=-ix,\qquad L_zz=0.$$

Now name the t2 functions $X=yz$, $Y=zx$, $Z=xy$. Under the rotations of a tetrahedron they transform like $x,y,z$. Differentiation gives

$$L_zX=-i\,zx=-iY,\qquad L_zY=+i\,yz=+iX,$$
$$L_zZ=-i(x^2-y^2).$$

The last result lies outside the t2 set, in the e pair formed by $x^2-y^2$ and $3z^2-r^2$, so its projection on t2 is zero. The other two results are those of the p shell with the sign reversed. The cyclic change $x\to y\to z\to x$ also takes $X\to Y\to Z\to X$, so the same holds for $L_x$ and $L_y$. If $\boldsymbol\ell$ denotes the angular-momentum matrices of a p shell and $P$ projects on t2, then

$$P\mathbf LP=-\boldsymbol\ell .$$

The true rotation of the electron is unchanged. The combination $zx+i\,yz$ has $L_z=+1$, as one sees by applying $L_z$ to it. In the new names it is $Y+iX=i(X-iY)$, which has the form of the p state $x-iy$ with $\ell_z=-1$. The minus sign is not a product of the naming. The p matrices obey $[\ell_x,\ell_y]=i\ell_z$, while their negatives obey the same relation with $-i$, and no change of basis turns one set into the other. The reversed relation is possible only because the projection drops the part of $\mathbf L$ that leads from t2 to e. The names $X,Y,Z$ serve another purpose: they show which t2 orbital can mix with which p orbital.

Within the e pair the orbital moment vanishes: $L_z(x^2-y^2)=4i\,xy$ lies in t2, $L_z(3z^2-r^2)=0$, and the cyclic change, which maps the e pair into itself, extends this to $L_x$ and $L_y$.

## Two shells with opposite splittings

For a p shell, $\ell=1$ and $s=1/2$ combine to $j=3/2$ or $j=1/2$. Squaring $\mathbf j=\boldsymbol\ell+\mathbf S$ gives

$$\boldsymbol\ell\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right].$$

This is $+1/2$ for the quartet $j=3/2$ and $-1$ for the doublet $j=1/2$. In the tetrahedral crystal these are $\Gamma_8$ and $\Gamma_7$. Therefore

$$\Delta_p=\tfrac12\zeta_p-(-\zeta_p)=\tfrac32\zeta_p .$$

For an isolated t2 shell, the projected coupling is $-\zeta_d\,\boldsymbol\ell\cdot\mathbf S$. The quartet moves to $-\zeta_d/2$ and the doublet to $+\zeta_d$, so

$$\Delta_{t2}=-\tfrac32\zeta_d .$$

Both atomic constants are positive. The inversion comes from the projected orbital moment, not from an unusual sign of the atomic coupling.

## Why the p orbitals find these partners

The two shells can compete in one level only if they mix. Let $\mathbf n$ be the unit vector of one anion–cation bond, and write $\mathbf r=\mathbf n r_\parallel+\mathbf r_\perp$. Then

$$yz=n_yn_zr_\parallel^2+r_\parallel(n_yz_\perp+n_zy_\perp)+y_\perp z_\perp .$$

The average of $y_\perp z_\perp$ around the bond is $-\tfrac12n_yn_zr_\perp^2$. Joined to the first term, it gives the $\sigma$ part

$$\tfrac12n_yn_z(3r_\parallel^2-r^2).$$

On the normalization scale of $yz$, the unit $\sigma$ orbital is $(3r_\parallel^2-r^2)/(2\sqrt3)$, so its coefficient is $\sqrt3\,n_yn_z$. The middle term is the $\pi$ part, directed along the perpendicular component of $\mathbf b=n_y\hat{\mathbf z}+n_z\hat{\mathbf y}$. What remains is of $\delta$ type and has no p partner.

The orbital $p_x$ has $\sigma$ coefficient $n_x$. The scalar product of its $\pi$ part with that of $yz$ is

$$\hat{\mathbf x}\cdot\mathbf b-n_x(\mathbf n\cdot\mathbf b)=0-2n_xn_yn_z .$$

With hopping energies $V_\sigma$ and $V_\pi$, one bond contributes $n_xn_yn_z(\sqrt3V_\sigma-2V_\pi)$. The four tetrahedral bonds all have $n_xn_yn_z=1/(3\sqrt3)$. At $\Gamma$ they add without phase factors:

$$V=\frac{4}{3\sqrt3}\left(\sqrt3V_\sigma-2V_\pi\right).$$

Symmetry removes the other couplings. A half-turn about $x$ preserves $p_x$ and $yz$ but reverses $zx$ and $xy$. A half-turn about $z$ reverses $p_x$ but preserves both e orbitals. So $p_x$ couples to $yz$ alone. Threefold rotation gives $p_y$ and $p_z$ the partners $zx$ and $xy$, with the same $V$.

## The mixed level and its splitting

Set the d energy to zero for both t2 and e, and let $\delta=E_p-E_d$. Each p–t2 pair obeys

$$\begin{pmatrix}\delta&V\\V&0\end{pmatrix}\begin{pmatrix}a\\b\end{pmatrix}=E\begin{pmatrix}a\\b\end{pmatrix},\qquad a^2+b^2=1.$$

The determinant condition is $E^2-\delta E-V^2=0$. With $R=\sqrt{\delta^2+4V^2}$, the roots are $E_u=(\delta+R)/2$ and $E_l=(\delta-R)/2$. The valence top is the upper, antibonding root.

Its second row gives $b/a=V/E_u$, so the d weight is $w=b^2=V^2/(V^2+E_u^2)$. Since $V^2=E_u(E_u-\delta)$,

$$w=\frac{E_u-\delta}{2E_u-\delta}=\frac12\left(1-\frac{\delta}{R}\right).$$

All three pairs have the same $a$ and $b$. Project the spin-orbit coupling on the upper triplet. The p part contributes $a^2\zeta_p\boldsymbol\ell\cdot\mathbf S$ and the d part $-b^2\zeta_d\boldsymbol\ell\cdot\mathbf S$. Cross terms between p and d are absent because the model leaves out two-centre spin-orbit terms. The effective constant is $(1-w)\zeta_p-w\zeta_d$, and the factor $3/2$ found above gives, to first order in spin-orbit coupling,

$$\boxed{\Delta=\tfrac32\left[(1-w)\zeta_p-w\zeta_d\right]}$$

At this order the splitting is negative when

$$w>w_c=\frac{\zeta_p}{\zeta_p+\zeta_d}.$$

A light anion lowers this threshold and a heavy one raises it. Mixing by itself does not guarantee inversion.

## A deep d shell and a light anion

The following round parameters represent no particular material. Take $\delta=4.0$ eV, $V_\sigma=1.2$ eV, $V_\pi=-0.6$ eV, $\zeta_p=20$ meV and $\zeta_d=150$ meV. The d shell lies well below the p shell, which is qualitatively the arrangement in ZnO. The bond sum gives

$$V=\frac{4(\sqrt3\times1.2+2\times0.6)}{3\sqrt3}=2.524\ \text{eV}.$$

Then $R=\sqrt{4.0^2+4(2.524)^2}=6.440$ eV, and

$$w=\tfrac12(1-4.0/6.440)=0.189.$$

The threshold is much lower: $w_c=20/(20+150)=0.118$. The first-order splitting is

$$\Delta=\tfrac32(0.8105\times20-0.1895\times150)=24.3-42.6=-18.3\ \text{meV}.$$

A level that is about four-fifths p therefore has the inverted order, because the minority component has the larger atomic coupling.

The sum of the orbital moments about the two kinds of atom has not reversed. (Motion between atoms adds a further orbital moment, which does not enter the one-centre spin-orbit coupling used here.) Projecting the one-centre $\mathbf L$ gives $a^2\boldsymbol\ell-b^2\boldsymbol\ell=(1-2w)\boldsymbol\ell$, which here is $0.62\,\boldsymbol\ell$. This sum changes sign at $w=1/2$, but the first-order splitting does so at $w_c$, because spin-orbit coupling weights each atom's moment by its own $\zeta$. The opposite moment of the d component is essential; a reversed sum is not.

Three controls separate the causes. Without p–d mixing, full diagonalization of the model gives $\Delta=30.0$ meV, the pure p value. With mixing but $\zeta_d=0$, it gives $24.3$ meV: dilution alone leaves the sign positive. If the sign of $\zeta_d$ is reversed artificially, the result is $67.9$ meV. The negative value needs both the mixing and the d contribution with its proper sign.

## How much hybridization is needed

For $\delta>0$, $w$ rises from zero towards $1/2$ as $|V|$ grows. If $\zeta_p<\zeta_d$, the threshold lies below $1/2$ and is reached at a finite coupling. There $b^2/a^2=\zeta_p/\zeta_d$. Write $r=b/a=\sqrt{\zeta_p/\zeta_d}$, taking $V>0$. The two rows of the matrix equation become

$$E_u=\delta+Vr,\qquad E_u=V/r.$$

Equating them gives $V(1/r-r)=\delta$, hence

$$V_c=\frac{\delta r}{1-r^2}.$$

In the example $r^2=20/150$, so $V_c=1.685$ eV. Full diagonalization puts the sign change at $1.702$ eV, about 1% higher than the first-order value. The next section accounts for the direction of this shift.

If the d shell lies above the p shell, $\delta<0$ and $w>1/2$ for any nonzero $V$. With $\zeta_p<\zeta_d$, the first-order splitting is then negative at every such coupling. This is qualitatively the situation in CuCl.

## What the first-order formula leaves out

Spin-orbit coupling also connects the valence top to the other levels. First consider the e orbitals. With spin they form one $\Gamma_8$ quartet, so by symmetry they can couple to the t2 quartet but not to the $\Gamma_7$ doublet.

The strength follows from a free d shell, where $\mathbf L\cdot\mathbf S=\frac12[j(j+1)-6-\frac34]$ equals $1$ for the six states with $j=5/2$ and $-3/2$ for the four with $j=3/2$. The t2 doublet accounts for two of the states at $1$. The two quartets must supply the remaining eigenvalues, $1$ and $-3/2$. In units of $\zeta_d$ their matrix is

$$\begin{pmatrix}-\frac12&c\\c&0\end{pmatrix}.$$

Its determinant, $-c^2$, must equal $-3/2$, so $c=\sqrt{3/2}$. The upper mixed quartet contains t2 with amplitude $b$ and lies $E_u$ above e. Second-order perturbation theory raises it by $\frac32w\zeta_d^2/E_u$, a positive contribution to $\Delta$.

The lower mixed level has amplitudes $(-b,a)$. Its spin-orbit coupling to the upper one is

$$-ab\,\zeta_p\boldsymbol\ell\cdot\mathbf S-ab\,\zeta_d\boldsymbol\ell\cdot\mathbf S=-ab(\zeta_p+\zeta_d)\boldsymbol\ell\cdot\mathbf S .$$

The squares of $\boldsymbol\ell\cdot\mathbf S$ are $1/4$ in the quartet and $1$ in the doublet. Both upper levels are pushed up, the doublet more strongly. Dividing by the gap $R$ and subtracting gives a factor $1/4-1=-3/4$. The complete second-order correction in this model is

$$\Delta^{(2)}=\frac{3w\zeta_d^2}{2E_u}-\frac{3w(1-w)(\zeta_p+\zeta_d)^2}{4R}.$$

For the deep-d example the terms are $+1.2$ and $-0.5$ meV. They change $-18.3$ meV to $-17.6$ meV, which agrees with full diagonalization to the digits given.

The shift of $V_c$ can now be understood. At the first-order threshold, $1-w=\zeta_d/(\zeta_p+\zeta_d)$. The ratio of the positive term to the magnitude of the negative one is then

$$\frac{2\zeta_d}{\zeta_p+\zeta_d}\,\frac{R}{E_u}.$$

For $\delta>0$, $R=2E_u-\delta$ exceeds $E_u$, because $E_u>\delta$. The first factor exceeds one because $\zeta_d>\zeta_p$. The correction is therefore positive, and more mixing is needed to reach $\Delta=0$. At a fixed ratio $\zeta_p/\zeta_d$, the quantities $V_c$, $E_u$ and $R$ are all proportional to $\delta$, so to leading order the relative shift of $V_c$ scales as $\zeta_d/\delta$. It is small in the example, where $\delta$ far exceeds both spin-orbit constants, but not when $\delta$ is comparable with them.

The expansion requires $\zeta_d$ and $\zeta_p$ to be small compared with $E_u$ and $R$. It fails when a d-like valence top approaches the e level. In the limit $V\to0$ with $\delta<0$, t2 and e merge into a free d shell, and a separate t2 splitting loses its meaning.

## Changing the level order and the anion

A second set of parameters places the d shell above the p shell: $\delta=-1.0$ eV, $V_\sigma=0.8$ eV, $V_\pi=-0.4$ eV, $\zeta_p=70$ meV and $\zeta_d=100$ meV. The same formulas give $V=1.683$ eV, $R=3.510$ eV and $w=0.642$, above the threshold of $0.412$. To first order,

$$\Delta=37.5-96.4=-58.8\ \text{meV},$$

where the sum was rounded after addition. The projected orbital moment is now $-0.28\,\boldsymbol\ell$, so here the sum of the one-centre moments has reversed as well. The e level lies only $1.255$ eV below the valence top, and its contribution of $+7.7$ meV is about 13% of the first-order magnitude. With the other second-order term, $-1.4$ meV, the splitting becomes $-52.6$ meV, as full diagonalization confirms.

Now return to the deep-d example and change only the anion constant, from $20$ to $400$ meV. The orbital state still has $w=0.189$, but the threshold rises to $0.727$. The p part of the splitting becomes $486$ meV, against $-43$ meV from the d part. Full diagonalization gives $\Delta=439$ meV. Identical hybridization can thus accompany either sign. In a real series of compounds, $\delta$ and $V$ change along with the anion, so $w$ must be evaluated anew for each member.

## What the sign means in wurtzite ZnO

ZnO normally has the wurtzite structure, whose hexagonal axis splits the valence top even without spin. There $\Delta$ is no longer a directly visible gap but a parameter that competes with the crystal field. In the quasi-cubic approximation, the spin-orbit coupling within the triplet remains isotropic, while the orbital along the hexagonal axis, now called $z$, is lowered by $C$. Since $\Delta$ is $3/2$ times the effective constant,

$$H=-C|z\rangle\langle z|+\tfrac23\Delta\,\boldsymbol\ell\cdot\mathbf S .$$

The states with total projection $\pm3/2$ have parallel orbital and spin projections. They form the $\Gamma_9$ level at $\Delta/3$. For projection $+1/2$, the basis states $|\ell_z=1,\downarrow\rangle$ and $|\ell_z=0,\uparrow\rangle$ have energies $-\Delta/3$ and $-C$. The ladder terms $\frac12(\ell_+S_-+\ell_-S_+)$ have matrix element $\sqrt2/2$, so the coupling is $\sqrt2\Delta/3$. Projection $-1/2$ gives the same energies by time reversal.

Measured from $\Gamma_9$, the diagonal entries are $-2\Delta/3$ and $-C-\Delta/3$. Their sum is $-(\Delta+C)$. The determinant is

$$\frac{2\Delta}{3}\left(C+\frac{\Delta}{3}\right)-\frac{2\Delta^2}{9}=\frac{2\Delta C}{3}.$$

The two $\Gamma_7$ energies $\epsilon$ therefore satisfy

$$\epsilon^2+(\Delta+C)\epsilon+\tfrac23\Delta C=0,$$
$$\epsilon_\pm=-\frac{\Delta+C}{2}\pm\frac12\sqrt{(\Delta+C)^2-\frac83\Delta C}.$$

The product of the roots settles the order for $C>0$. If $\Delta<0$, the product is negative, so one $\Gamma_7$ level lies above $\Gamma_9$ and one below. If $\Delta>0$, the product is positive and the sum negative, so both lie below.

With $C=40$ meV and the deep-d value $\Delta=-17.6$ meV, the $\Gamma_7$ levels lie at $+13.2$ and $-35.6$ meV relative to $\Gamma_9$. Reversing only the sign of $\Delta$ moves them to $-9.8$ and $-47.8$ meV, leaving $\Gamma_9$ on top.

These energy differences are small, and the assignment of the uppermost levels in ZnO has been disputed. The model does not decide that question. It shows that a negative $\Delta$ is possible with a mainly p valence top, and that the answer depends on the d weight. In a density-functional calculation, the relative position of the d and p levels therefore deserves scrutiny. At fixed $V$, the formula for $w$ shows that lowering $\delta$ raises the d weight. A functional that places a deep d shell too close to the anion p level will, in this model, make the first-order splitting too negative, and may even give it the wrong sign.

The omitted cation p orbitals act in two ways. Their own one-centre contribution carries the ordinary positive sign. But they lie above the valence top, so mixing with them pushes it down towards the d level. If they couple only to the anion p orbitals, the d row of the matrix equation still gives $b/a=V/E$, where $E$ is the lowered energy of the valence top. The d amplitude then rises relative to the anion p amplitude, and with it the size of the negative term relative to the anion p term. Mixing between cation p and d orbitals on their own site, which the tetrahedral field allows, can change this. The net effect depends on the parameters. A quantitative prediction for either compound must include them, together with orbital overlap and the crystal's actual level positions. The numerical check below tests the formulas within the model, by diagonalizing its 16-state Hamiltonian at $\Gamma$ and, separately, the six-state wurtzite Hamiltonian.

## Computed values

```
L.S levels, p shell (units of zeta): quartet 0.50, doublet -1.00
L.S levels, t2 shell (units of zeta): quartet -0.50, doublet 1.00
CASE: deep d, light anion
  E_p - E_d = 4.0 eV, V_sigma = 1.2 eV, V_pi = -0.6 eV
  zeta_p = 20 meV, zeta_d = 150 meV
  p-t2 coupling V = 2.524 eV
  upper level above d level = 5.220 eV, upper-lower gap = 6.440 eV
  d weight w = 0.1895, threshold weight = 0.1176
  projected orbital moment / p moment = 0.6211
  first order: p part 24.32 meV, d part -42.63 meV, sum -18.31 meV
  second order: e part 1.22 meV, p-t2 part -0.52 meV
  Delta through second order = -17.60 meV
  Delta, full diagonalization = -17.64 meV
CASE: d above p, light anion
  E_p - E_d = -1.0 eV, V_sigma = 0.8 eV, V_pi = -0.4 eV
  zeta_p = 70 meV, zeta_d = 100 meV
  p-t2 coupling V = 1.683 eV
  upper level above d level = 1.255 eV, upper-lower gap = 3.510 eV
  d weight w = 0.6424, threshold weight = 0.4118
  projected orbital moment / p moment = -0.2849
  first order: p part 37.54 meV, d part -96.36 meV, sum -58.82 meV
  second order: e part 7.68 meV, p-t2 part -1.42 meV
  Delta through second order = -52.56 meV
  Delta, full diagonalization = -52.59 meV
CASE: deep d, heavy anion
  E_p - E_d = 4.0 eV, V_sigma = 1.2 eV, V_pi = -0.6 eV
  zeta_p = 400 meV, zeta_d = 150 meV
  p-t2 coupling V = 2.524 eV
  upper level above d level = 5.220 eV, upper-lower gap = 6.440 eV
  d weight w = 0.1895, threshold weight = 0.7273
  projected orbital moment / p moment = 0.6211
  first order: p part 486.33 meV, d part -42.63 meV, sum 443.70 meV
  second order: e part 1.22 meV, p-t2 part -5.41 meV
  Delta through second order = 439.51 meV
  Delta, full diagonalization = 438.96 meV
CONTROLS, deep d, light anion
  Delta without p-d mixing = 30.00 meV
  Delta without d spin-orbit coupling = 24.31 meV
  Delta with d spin-orbit sign reversed = 67.89 meV
  error ratio on halving both zeta (third order: 8) = 7.98
  sign-change V: first-order formula 1.685 eV, full model 1.702 eV
WURTZITE MODEL, crystal-field splitting = 40 meV
  negative Delta = -17.64 meV: Gamma7 levels from Gamma9 = 13.22, -35.58 meV
  positive Delta = 17.64 meV: Gamma7 levels from Gamma9 = -9.84, -47.80 meV
```
